**Two-dimensional Sommerfeld factor and the doubled absorption edge**

For a strictly two-dimensional electron–hole pair with parabolic bands and Coulomb attraction, the continuum absorption divided by the free-carrier step is S = 2/(1 + exp(−2π/κ)), which tends to 2 at the band edge. Here κ = √(E/Ry), E is the photon energy above the gap, and Ry is the three-dimensional exciton Rydberg. The program asserts this formula against direct integration of the radial equation at five energies, and the value 2 at the edge itself. It also asserts the normalization with discrete states in a disc, the closed wave functions by quadrature, and the bound levels and contact densities by diagonalization. For round parameters in the rough regime of a GaAs well, the output gives Ry = 4.174 meV and an ideal edge absorptance of 1.00 % for a free step of 0.50 %. Averaging the attraction over an 8 nm well with infinite barriers lowers the edge factor from 2 to 1.406. Gaussian broadening, band filling, an in-plane field, the light-hole edge and nonparabolicity are sized separately, not combined.

## Verification by program

```python
# Result under test: for a strictly two-dimensional electron-hole pair with
# parabolic bands and Coulomb attraction, continuum absorption / free-carrier
# step equals
#     S = 2 / (1 + exp(-2 pi / kappa)),   S -> 2 at the band edge.
# kappa = k*a = sqrt(excess energy / Ry); a and Ry are the three-dimensional
# exciton Bohr radius and Rydberg. Lengths are in a and energies in Ry unless
# a name carries another unit. phi is the relative wave function, phi(0) = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, roots_laguerre, j0


def sommerfeld(kappa):
    return 2.0 / (1.0 + np.exp(-2.0 * np.pi / kappa))


def shoot(kappa, radius, attraction=None):
    """Integrate the s-wave outward; return phi, r*phi', integral phi^2 r dr."""
    r0 = 1e-6
    if attraction is None:
        def strength(r):
            return 2.0 / r
        p0 = -2.0 * r0
    else:
        strength = attraction
        p0 = -0.5 * float(strength(r0)) * r0**2

    def rhs(r, y):
        return [y[1] / r, -r * (kappa**2 + strength(r)) * y[0], r * y[0]**2]
    sol = solve_ivp(rhs, (r0, radius), [1.0 + p0, p0, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]


def enhancement(kappa, attraction=None):
    """S from the flux-normalized amplitude of the numerically found wave."""
    r = 1000.0 if kappa < 0.3 else 200.0
    phi, p, _ = shoot(kappa, r, attraction)
    u, du = np.sqrt(r) * phi, (0.5 * phi + p) / np.sqrt(r)
    k2 = kappa**2 + 2.0 / r + 0.25 / r**2
    dk2 = -2.0 / r**2 - 0.5 / r**3
    k = np.sqrt(k2)
    amplitude2 = k * u**2 + (du + 0.25 * dk2 / k2 * u)**2 / k
    return (2.0 / np.pi) / amplitude2      # a free wave J0 has 2/pi


# --- Sommerfeld factor against direct integration of the radial equation
edge_numeric = enhancement(0.0)
assert abs(edge_numeric - 2.0) < 1e-3      # finite radius: error of order 1/r
kappa_list = [0.5, 1.0, 2.0, 4.0, 10.0]
numeric_list = [enhancement(q) for q in kappa_list]
for q, s in zip(kappa_list, numeric_list):
    assert abs(s - sommerfeld(q)) < 1e-4

# --- closed wave functions against direct integration
assert abs(shoot(0.0, 50.0)[0] - j0(np.sqrt(400.0))) < 1e-6
y_grid = np.linspace(-80.0, 80.0, 16001)
for q, r in [(1.0, 3.0), (2.5, 4.0)]:
    f = np.cos(q * r * np.tanh(y_grid / 2) + y_grid / q)
    f = f / (2.0 * np.cosh(y_grid / 2))
    integral = np.sum(f) * (y_grid[1] - y_grid[0])
    closed = np.cosh(np.pi / q) / np.pi * integral
    assert abs(closed - shoot(q, r)[0]) < 1e-6

# --- normalization: discrete states in a disc, strength per level spacing
box = 60.0


def wall_value(q):
    return shoot(q, box)[0]


roots, q_left = [], 3.0
f_left = wall_value(q_left)
while len(roots) < 3:
    q_right = q_left + 0.015
    f_right = wall_value(q_right)
    if f_left * f_right < 0:
        roots.append(brentq(wall_value, q_left, q_right, xtol=1e-10))
    q_left, f_left = q_right, f_right
spacing = 0.5 * (roots[2]**2 - roots[0]**2)
contact = 1.0 / (2.0 * np.pi * shoot(roots[1], box)[2])
free_density = 1.0 / (4.0 * np.pi)         # per spin, per a^2 and Ry
box_ratio = contact / spacing / free_density
assert abs(box_ratio - sommerfeld(roots[1])) < 2e-3

# --- bound states by diagonalization in a Laguerre basis
size, beta = 60, 0.4
x, w = roots_laguerre(80)
basis = np.array([eval_genlaguerre(j, 1, x) for j in range(size)])
slope = np.array([-0.5 * basis[j]
                  - (eval_genlaguerre(j - 1, 2, x) if j > 0 else 0.0)
                  for j in range(size)])
overlap = (basis * (w * x)) @ basis.T / (4.0 * beta**2)
hamilton = (slope * (w * x)) @ slope.T - (basis * w) @ basis.T / beta
levels, vectors = eigh(hamilton, overlap)
contact_bound = (np.arange(1, size + 1) @ vectors)**2 / (2.0 * np.pi)
for n in range(5):
    assert abs(levels[n] + 1.0 / (n + 0.5)**2) < 1e-6
    assert abs(contact_bound[n] * np.pi * (n + 0.5)**3 - 1.0) < 1e-5


def ratio_below(n):
    gap = 0.5 * (levels[n + 1] - levels[n - 1])
    return contact_bound[n] / gap / free_density


assert abs(ratio_below(7) - 2.0) < 0.1
assert abs(ratio_below(7) - 2.0) < abs(ratio_below(3) - 2.0)

# --- limiting laws
assert abs((2 - sommerfeld(0.8)) / (2 * np.exp(-2 * np.pi / 0.8)) - 1) < 1e-3
assert abs((sommerfeld(200.0) - 1.0) * 200.0 / np.pi - 1.0) < 1e-3


# --- finite thickness: attraction averaged over infinite-barrier ground states
def separation_density(s, width):
    v = s / width
    return ((1 - v) * (1 + 0.5 * np.cos(2 * np.pi * v))
            + 0.75 / np.pi * np.sin(2 * np.pi * v)) / width


nodes, weights = np.polynomial.legendre.leggauss(120)


def averaged_attraction(r, width):
    t_max = np.arcsinh(width / r)
    t = 0.5 * t_max * (nodes + 1.0)
    density = separation_density(r * np.sinh(t), width)
    return 4.0 * 0.5 * t_max * np.sum(weights * density)


def well_attraction(width):
    grid = np.geomspace(5e-7, 1100.0, 700)
    table = [r * averaged_attraction(r, width) for r in grid]
    spline = CubicSpline(np.log(grid), table)
    return lambda r: float(spline(np.log(r))) / r


z = 0.3 * nodes                            # well of width 0.6
rho = weights * 0.3 * (2.0 / 0.6) * np.cos(np.pi * z / 0.6)**2
direct = 2.0 * np.sum(rho[:, None] * rho[None, :]
                      / np.sqrt(0.3**2 + (z[:, None] - z[None, :])**2))
assert abs(averaged_attraction(0.3, 0.6) - direct) < 1e-6
thin_limit = enhancement(0.0, well_attraction(0.001))
assert 0.0 < 2.0 - thin_limit < 0.05


# --- Gaussian broadening of bound lines plus continuum, value at the edge
def broadened_edge(sigma):
    def gauss(e):
        return np.exp(-0.5 * (e / sigma)**2) / (sigma * np.sqrt(2 * np.pi))
    nu = np.arange(4000) + 0.5
    bound = np.sum(4.0 / nu**3 * gauss(1.0 / nu**2))
    cont = quad(lambda e: sommerfeld(np.sqrt(e)) * gauss(e),
                0.0, 10.0 * sigma, limit=200)[0]
    return bound, cont


assert abs(sum(broadened_edge(0.02)) - 2.0) < 0.01

# --- worked example: round inputs in the rough regime of a GaAs well
m_e, m_h, eps_r = 0.07, 0.20, 13.0
gap_eV, width_nm, step_percent = 1.50, 8.0, 0.50
temperature_K, density_cm2 = 300.0, 1.0e10
m_heavy_z, m_light_z = 0.35, 0.09
mu = m_e * m_h / (m_e + m_h)
hbar, q_e, m_0 = const.hbar, const.e, const.m_e
a_m = 4 * np.pi * const.epsilon_0 * eps_r * hbar**2 / (mu * m_0 * q_e**2)
a_nm = a_m * 1e9
ry_meV = hbar**2 / (2 * mu * m_0 * a_m**2) / q_e * 1e3
binding_meV = -levels[0] * ry_meV
wavelength_nm = const.h * const.c / (gap_eV * q_e) * 1e9
half_kappa = brentq(lambda q: sommerfeld(q) - 1.5, 1.0, 50.0)
half_meV = half_kappa**2 * ry_meV
kT_meV = const.k * temperature_K / q_e * 1e3


def edge_occupation(mass):
    dos = mass * m_0 / (np.pi * hbar**2)   # both spins, per J and m^2
    kT = const.k * temperature_K
    f0 = -np.expm1(-density_cm2 * 1e4 / (dos * kT))
    count = dos * kT * quad(lambda t: np.exp(-t)
                            / (np.exp(-t) + 1.0 / f0 - 1.0), 0, 60)[0]
    assert abs(count / (density_cm2 * 1e4) - 1.0) < 1e-6
    return f0


f_e, f_h = edge_occupation(m_e), edge_occupation(m_h)
field_kV_cm = binding_meV * 1e-3 / (0.5 * a_m) / 1e5
confine_meV = (hbar * np.pi / (width_nm * 1e-9))**2 / (2 * m_0) / q_e * 1e3
light_hole_meV = confine_meV * (1 / m_light_z - 1 / m_heavy_z)
well_edges = {}
for width in (2.0, 4.0, width_nm):
    well_edges[width] = enhancement(0.0, well_attraction(width / a_nm))
assert well_edges[width_nm] < thin_limit
well_20 = enhancement(np.sqrt(20.0 / ry_meV),
                      well_attraction(width_nm / a_nm))

print("TESTS: S by integration | S by formula")
print(f"kappa 0 (edge): {edge_numeric:.4f} | limit 2")
for q, s in zip(kappa_list, numeric_list):
    print(f"kappa {q:.1f}: {s:.5f} | {sommerfeld(q):.5f}")
print(f"disc states, kappa {roots[1]:.4f}: {box_ratio:.4f}"
      f" | {sommerfeld(roots[1]):.4f}")
print(f"below edge, strength/spacing, n=3: {ratio_below(3):.3f}")
print(f"below edge, strength/spacing, n=7: {ratio_below(7):.3f}")
print("INPUTS (round, rough GaAs-well regime)")
print(f"electron, hole in-plane mass: {m_e:.2f}, {m_h:.2f} m0")
print(f"relative permittivity: {eps_r:.1f}")
print(f"band edge: {gap_eV:.2f} eV = {wavelength_nm:.1f} nm")
print(f"well width: {width_nm:.1f} nm")
print(f"free-carrier absorptance step: {step_percent:.2f} %")
print("IDEAL TWO-DIMENSIONAL RESULTS")
print(f"reduced mass: {mu:.5f} m0")
print(f"Bohr radius a: {a_nm:.2f} nm")
print(f"Rydberg Ry: {ry_meV:.3f} meV")
print(f"lowest 2D binding energy: {binding_meV:.2f} meV")
print(f"absorptance at edge, from above: {2 * step_percent:.2f} %")
for excess in (1.0, 5.0, 20.0, 50.0, 100.0):
    q = np.sqrt(excess / ry_meV)
    print(f"excess {excess:.0f} meV: kappa {q:.3f}, S {sommerfeld(q):.4f},"
          f" absorptance {step_percent * sommerfeld(q):.3f} %")
print(f"S = 1.5 at kappa {half_kappa:.3f}, excess {half_meV:.1f} meV")
print("NEGLECTED EFFECTS")
print(f"thickness/a for the well: {width_nm / a_nm:.3f}")
print(f"S at edge, thickness 0.001 a: {thin_limit:.4f}")
for width, s in well_edges.items():
    print(f"S at edge, thickness {width:.0f} nm: {s:.3f}")
print(f"S at 20 meV, thickness {width_nm:.0f} nm: {well_20:.3f}")
for sigma_meV in (1.0, 5.0):
    b, c = broadened_edge(sigma_meV / ry_meV)
    print(f"Gaussian sigma {sigma_meV:.0f} meV, edge/free step:"
          f" bound {b:.3f} + continuum {c:.3f} = {b + c:.3f}")
print(f"thermal energy at {temperature_K:.0f} K: {kT_meV:.2f} meV")
print(f"carrier density of each kind: {density_cm2:.1e} cm^-2")
print(f"edge occupation: electron {100 * f_e:.2f} %, hole {100 * f_h:.2f} %")
print(f"absorption factor from filling: {1 - f_e - f_h:.4f}")
print(f"in-plane field, binding energy/decay length: {field_kV_cm:.1f} kV/cm")
print(f"z masses, heavy and light: {m_heavy_z:.2f}, {m_light_z:.2f} m0")
print(f"light-hole edge offset, infinite well: {light_hole_meV:.1f} meV")
print(f"nonparabolicity scale at S=1.5: {half_meV / (10 * gap_eV):.1f} %")
print("all tests passed")
```

Printed output:

```
TESTS: S by integration | S by formula
kappa 0 (edge): 2.0000 | limit 2
kappa 0.5: 1.99999 | 1.99999
kappa 1.0: 1.99627 | 1.99627
kappa 2.0: 1.91715 | 1.91715
kappa 4.0: 1.65579 | 1.65579
kappa 10.0: 1.30422 | 1.30422
disc states, kappa 3.0873: 1.7689 | 1.7689
below edge, strength/spacing, n=3: 1.687
below edge, strength/spacing, n=7: 1.930
INPUTS (round, rough GaAs-well regime)
electron, hole in-plane mass: 0.07, 0.20 m0
relative permittivity: 13.0
band edge: 1.50 eV = 826.6 nm
well width: 8.0 nm
free-carrier absorptance step: 0.50 %
IDEAL TWO-DIMENSIONAL RESULTS
reduced mass: 0.05185 m0
Bohr radius a: 13.27 nm
Rydberg Ry: 4.174 meV
lowest 2D binding energy: 16.70 meV
absorptance at edge, from above: 1.00 %
excess 1 meV: kappa 0.489, S 2.0000, absorptance 1.000 %
excess 5 meV: kappa 1.094, S 1.9936, absorptance 0.997 %
excess 20 meV: kappa 2.189, S 1.8927, absorptance 0.946 %
excess 50 meV: kappa 3.461, S 1.7200, absorptance 0.860 %
excess 100 meV: kappa 4.894, S 1.5662, absorptance 0.783 %
S = 1.5 at kappa 5.719, excess 136.5 meV
NEGLECTED EFFECTS
thickness/a for the well: 0.603
S at edge, thickness 0.001 a: 1.9890
S at edge, thickness 2 nm: 1.629
S at edge, thickness 4 nm: 1.513
S at edge, thickness 8 nm: 1.406
S at 20 meV, thickness 8 nm: 1.286
Gaussian sigma 1 meV, edge/free step: bound 1.044 + continuum 1.000 = 2.044
Gaussian sigma 5 meV, edge/free step: bound 0.565 + continuum 0.996 = 1.562
thermal energy at 300 K: 25.85 meV
carrier density of each kind: 1.0e+10 cm^-2
edge occupation: electron 1.31 %, hole 0.46 %
absorption factor from filling: 0.9822
in-plane field, binding energy/decay length: 25.2 kV/cm
z masses, heavy and light: 0.35, 0.09 m0
light-hole edge offset, infinite well: 48.5 meV
nonparabolicity scale at S=1.5: 9.1 %
all tests passed
```
